# Why interband tunnelling in a tilted lattice peaks at particular fields: test program

```python
"""
Result under test: in a tilted two-band lattice, interband transfer is resonant
when a lower-band Wannier-Stark level meets an upper-band level m cells downhill:
    m*F*d = Delta + 2*S,   half splitting |V_m|,
    V_m = F * < X(k) exp(i[m k + integral (D - Delta) dk /(F d)]) >_k .
For D = Delta + B cos k and X = x0 + 2 x1 cos k this becomes
    |V_m| = F |J_m(m B/Delta)| |x0 - 2 x1 Delta/B| .
Symbols: F force, d period, k Bloch phase, D(k) band gap, Delta its mean,
X(k) interband dipole, S second-order level repulsion. hbar = 1 in the algebra.
In the code 'step' is F*d, dipoles are in units of d, and an even function of k
is stored as coefficients c with value c[0] + 2*sum_j c[j] cos(j k).
The example is an electron superlattice with rough GaAs/AlGaAs parameters.
With higher bands kept, third-band levels open further escape routes. The escape
peak is therefore asserted for thick barriers and only reported for thin ones.
These escape rates are for a short chain and are not converged in its length.
"""
import numpy as np
from scipy import constants as sc
from scipy.linalg import toeplitz
from scipy.optimize import minimize_scalar
from scipy.special import jv


def even_series(coef, k):
    return coef[0] + 2 * sum(c * np.cos(j * k)
                             for j, c in enumerate(coef) if j > 0)


def ordered_product(mats):
    """Time-ordered product; the number of matrices is a power of two."""
    while len(mats) > 1:
        mats = mats[1::2] @ mats[0::2]
    return mats[0]


def bloch_cycle(gap, dip, step, start=0.0, n=2048):
    """Evolution matrix over one Bloch period, lower band first."""
    dt = 2 * np.pi / step / n
    k = start - 2 * np.pi * (np.arange(n) + 0.5) / n
    D, G = even_series(gap, k), step * even_series(dip, k)
    w = np.sqrt(D**2 / 4 + G**2)
    c, s = np.cos(w * dt), np.sin(w * dt) / w
    U = np.empty((n, 2, 2), complex)
    U[:, 0, 0] = c + 0.5j * s * D
    U[:, 1, 1] = c - 0.5j * s * D
    U[:, 0, 1] = U[:, 1, 0] = -1j * s * G
    return ordered_product(U)


def sin2_theta(U):
    return abs(U[0, 1])**2 + U[0, 0].imag**2


def cycle_splitting(gap, dip, step):
    s = np.sqrt(sin2_theta(bloch_cycle(gap, dip, step)))
    return 2 * np.arcsin(min(s, 1.0)) * step / (2 * np.pi)


def max_transfer(gap, dip, step):
    """Largest stroboscopic transfer and one-cycle transfer, start averaged."""
    Us = [bloch_cycle(gap, dip, step, a)
          for a in 2 * np.pi * np.arange(32) / 32]
    one = np.mean([abs(U[0, 1])**2 for U in Us])
    return one / sin2_theta(Us[0]), one


def ladder_coupling(m, gap, dip, step):
    k = 2 * np.pi * np.arange(512) / 512
    phase = m * k + sum(2 * g * np.sin(j * k) / (j * step)
                        for j, g in enumerate(gap) if j > 0)
    return step * np.mean(even_series(dip, k) * np.cos(phase))


def dephased_rate(gap, dip, step, gamma, n=4096):
    """Slow one-way transfer rate from the periodic Bloch-vector equation."""
    period = 2 * np.pi / step
    dt = period / n
    k = -2 * np.pi * (np.arange(n) + 0.5) / n
    D, G = even_series(gap, k), step * even_series(dip, k)
    A = np.zeros((n, 3, 3))
    A[:, 0, 0] = A[:, 1, 1] = -gamma
    A[:, 0, 1], A[:, 1, 0] = D, -D
    A[:, 1, 2], A[:, 2, 1] = -2 * G, 2 * G
    M = np.linalg.solve(np.eye(3) - A * dt / 2, np.eye(3) + A * dt / 2)
    slow = np.max(np.abs(np.linalg.eigvals(ordered_product(M))))
    return -np.log(slow) / period / 2


def chain(hop_a, hop_b, dip, step, cells):
    """Open tilted chain in real space: lower-band sites, then upper-band."""
    def band_matrix(c):
        row = np.zeros(cells)
        row[:len(c)] = c
        return toeplitz(row)
    tilt = step * np.diag(np.arange(cells) - cells // 2)
    X = step * band_matrix(dip)
    return np.block([[band_matrix(hop_a) + tilt, X],
                     [X, band_matrix(hop_b) + tilt]])


def middle_splitting(H):
    half = len(H) // 2
    return np.min(np.diff(np.linalg.eigvalsh(H)[half - 2:half + 2]))


def lowest(func, low, high):
    """Position and value of the smallest splitting in an interval."""
    r = minimize_scalar(lambda y: func(y)**2, bounds=(low, high),
                        method="bounded", options={"xatol": 1e-10})
    return r.x, func(r.x)


# ---------- model lattice, energies in units of the mean gap ----------
hop_a, hop_b = [-0.5, -0.10], [0.5, 0.15]
gap = [hop_b[0] - hop_a[0], hop_b[1] - hop_a[1]]
Delta, B = gap[0], 2 * gap[1]

# exact ladders and stroboscopic transfer at strong coupling
dip, step, cells = [0.10, -0.01], 0.53, 61
energy, vec = np.linalg.eigh(chain(hop_a, hop_b, dip, step, cells))
U = bloch_cycle(gap, dip, step)
cos_theta = np.trace(U).real / 2
assert np.allclose(np.cos(2 * np.pi * energy[cells - 3:cells + 3] / step),
                   cos_theta, atol=1e-5)
theta = np.arccos(cos_theta)
_, one_cycle = max_transfer(gap, dip, step)
for N in (1, 3, 8):
    phase = np.exp(-1j * energy * 2 * np.pi * N / step)
    psi = vec @ (phase * vec[cells // 2])
    direct = np.sum(abs(psi[cells:])**2)
    formula = one_cycle * np.sin(N * theta)**2 / np.sin(theta)**2
    assert abs(direct - formula) < 1e-4

# weak coupling: splitting, shifted field, displacement of the two halves
dip, cells = [0.02, -0.002], 41
model_rows = []
for m in (1, 2, 3):
    y, split = lowest(lambda s: middle_splitting(
        chain(hop_a, hop_b, dip, s, cells)), 0.98 / m, 1.03 / m)
    bessel = Delta / m * abs(jv(m, m * B / Delta)
                             * (dip[0] - 2 * dip[1] * Delta / B))
    assert abs(split / 2 / bessel - 1) < 0.015

    def two_level(s):
        S = sum(ladder_coupling(j, gap, dip, s)**2 / (Delta - j * s)
                for j in range(-12, 13) if j != m)
        return np.hypot(Delta + 2 * S - m * s,
                        2 * ladder_coupling(m, gap, dip, s))
    y_model, _ = lowest(two_level, 0.98 / m, 1.03 / m)
    assert abs((y - Delta / m) / (y_model - Delta / m) - 1) < 0.05

    e, v = np.linalg.eigh(chain(hop_a, hop_b, dip, y, cells))
    i = cells - 2 + np.argmin(np.diff(e[cells - 2:cells + 2]))
    pa, pb = v[:cells, i]**2, v[cells:, i]**2
    site = np.arange(cells)
    shift_cells = site @ pa / pa.sum() - site @ pb / pb.sum()
    assert abs(shift_cells - m) < 0.05 and abs(pa.sum() - 0.5) < 0.05
    model_rows.append((m, y, split / 2, bessel, shift_cells))

# Zener envelope at large m
m_big, alpha = 20, np.arccosh(Delta / B)
direct = abs(ladder_coupling(m_big, gap, [1.0], Delta / m_big)) * m_big / Delta
envelope = (np.exp(m_big * (np.tanh(alpha) - alpha))
            / np.sqrt(2 * np.pi * m_big * np.tanh(alpha)))
assert abs(envelope / direct - 1) < 0.02      # correction is of order 1/m

# dephased rate on and off alignment
for step, gamma in ((0.5, 0.05), (0.7, 0.05), (0.5, 0.3)):
    comb = sum(2 * ladder_coupling(j, gap, dip, step)**2 * gamma
               / ((Delta - j * step)**2 + gamma**2) for j in range(-15, 16))
    assert abs(dephased_rate(gap, dip, step, gamma) / comb - 1) < 0.03

# irreversible escape when the upper band is lossy
LOSS = 0.1


def lossy_rate(step):
    """Decay rate of a central lower-band level, upper band decaying."""
    H = chain(hop_a, hop_b, dip, step, cells).astype(complex)
    H[cells:, cells:] -= 0.5j * LOSS * np.eye(cells)
    lam = np.linalg.eigvals(H)
    lam = lam[-2 * lam.imag < LOSS / 2]       # lower-band ladder
    return -2 * lam[np.argmin(abs(lam.real - hop_a[0]))].imag


loss_rows = []
for m in (1, 2):
    values = []
    for step in (0.85 / m, 1 / m, 1.15 / m):
        comb = sum(LOSS * ladder_coupling(j, gap, dip, step)**2
                   / ((Delta - j * step)**2 + LOSS**2 / 4)
                   for j in range(-15, 16))
        values.append(lossy_rate(step))
        # next order is (2V/LOSS)^2, about 2 percent at m = 1
        assert abs(values[-1] / comb - 1) < 0.04
    assert values[1] > 2 * max(values[0], values[2])
    loss_rows.append((m, values))


# ---------- superlattice: energies in eV, lengths in nm ----------
WELL, BARRIER, HEIGHT, MASS = 10.0, 3.0, 0.30, 0.067
THICK = 6.0
HBAR_PS = sc.hbar / sc.e * 1e12               # eV ps
TO_MVCM = 10.0                               # 1 eV/nm on one charge = 10 MV/cm


def kinetic_factor(mass):
    return sc.hbar**2 / (2 * mass * sc.m_e) / sc.e * 1e18


def superlattice(well=WELL, barrier=BARRIER, mass=MASS, cells=11, size=260):
    """Untilted finite superlattice in a sine basis with hard outer walls."""
    d = well + barrier
    L = cells * d
    k = np.arange(2 * size + 1)
    safe = np.where(k == 0, 1, k)
    left = np.arange(cells) * d + barrier / 2
    inside = sum(np.sin(k * np.pi * (a + well) / L)
                 - np.sin(k * np.pi * a / L) for a in left) / (safe * np.pi)
    inside[0] = cells * well / L
    xtab = L * ((-1.0)**k - 1) / (safe * np.pi)**2
    xtab[0] = L / 2
    p = np.arange(1, size + 1)
    dif, tot = abs(p[:, None] - p), p[:, None] + p
    H = (np.diag(kinetic_factor(mass) * (p * np.pi / L)**2)
         + HEIGHT * (np.eye(size) - inside[dif] + inside[tot]))
    E, C = np.linalg.eigh(H)
    X = C.T @ (xtab[dif] - xtab[tot] - L / 2 * np.eye(size)) @ C
    # quadratic absorber over the two downhill cells
    edge, ng = 2 * d, 3000
    xg = (np.arange(ng) + 0.5) * edge / ng
    atab = np.cos(np.outer(k, xg) * np.pi / L) @ (edge - xg)**2 * edge / ng / L
    A = C.T @ (atab[dif] - atab[tot]) @ C
    # localized functions: eigenvectors of position projected on each band
    centre, hops, local = cells // 2, [], []
    for band, offset in ((0, 0.0), (1, well / 4)):
        sl = slice(band * cells, (band + 1) * cells)
        _, v = np.linalg.eigh(X[sl, sl])
        points = (np.arange(cells) + 0.5) * d + offset
        value = np.sum(np.sin(np.outer(p, points) * np.pi / L)
                       * (C[:, sl] @ v), axis=0)
        v = v * np.sign(value)
        hops.append((v.T @ np.diag(E[sl]) @ v)[centre, centre:centre + 5])
        local.append(v)
    Xab = local[0].T @ X[:cells, cells:2 * cells] @ local[1] / d
    right = Xab[centre, centre:centre + 5]
    leftward = Xab[centre, centre - 4:centre + 1][::-1]
    assert np.allclose(right, leftward, atol=1e-5)
    return dict(E=E, X=X, A=A, ha=hops[0], hb=hops[1],
                gap=hops[1] - hops[0], dip=right, d=d, cells=cells)


sl = superlattice()
d, cells, E, X = sl["d"], sl["cells"], sl["E"], sl["X"]
gap, dip = sl["gap"], sl["dip"]
Delta = gap[0]
basis_shift = superlattice(size=200)["gap"][0] - Delta
length_shift = superlattice(cells=15, size=355)["gap"][0] - Delta
layer_shift = superlattice(well=WELL + 0.28,
                           barrier=BARRIER - 0.28)["gap"][0] - Delta
mass_shift = superlattice(mass=1.1 * MASS)["gap"][0] - Delta

# localized-function bands against the Kronig-Penney dispersion
for hop in (sl["ha"], sl["hb"]):
    for k in (0.0, np.pi / 2, np.pi):
        e = even_series(hop, k)
        q = np.sqrt(e / kinetic_factor(MASS))
        r = np.sqrt((HEIGHT - e) / kinetic_factor(MASS))
        kp = (np.cos(q * WELL) * np.cosh(r * BARRIER) + (r * r - q * q)
              / (2 * q * r) * np.sin(q * WELL) * np.sinh(r * BARRIER))
        assert abs(kp - np.cos(k)) < 0.03     # finite sine basis


def projected(step):
    n = 2 * cells
    return np.diag(E[:n]) + step / d * X[:n, :n]


resonance = {}
for m in (1, 2):
    low, high = 0.95 * Delta / m, 1.15 * Delta / m
    y, split = lowest(lambda s: cycle_splitting(gap, dip, s), low, high)
    y_chain, split_chain = lowest(
        lambda s: middle_splitting(projected(s)), low, high)
    assert abs(y / y_chain - 1) < 0.005
    assert abs(split / split_chain - 1) < 0.03
    resonance[m] = (y, split)

valley = Delta / 1.5
on_max, on_one = max_transfer(gap, dip, resonance[2][0])
off_max, off_one = max_transfer(gap, dip, valley)
assert on_max > 0.8 and on_max > 3 * off_max


def escape_rate(lattice, step, strength=3e-4, kept=90):
    """Inverse mean time (1/ps) to leave, using the lowest 'kept' states."""
    E, X, n = lattice["E"], lattice["X"], lattice["cells"]
    force = step / lattice["d"]
    H = (np.diag(E[:kept]) + force * X[:kept, :kept]
         - 1j * strength * lattice["A"][:kept, :kept])
    ladder = np.linalg.eigh(np.diag(E[:n]) + force * X[:n, :n])[1]
    psi = np.zeros(kept, complex)
    psi[:n] = ladder[:, n // 2]
    lam, R = np.linalg.eig(H)
    c = np.linalg.solve(R, psi)
    lam = lam.real + 1j * np.minimum(lam.imag, -1e-12)
    overlap = R.conj().T @ R
    time = np.sum(np.outer(c.conj(), c) * overlap * 1j
                  / (lam.conj()[:, None] - lam[None, :])).real
    return 1 / (time * HBAR_PS)


# thin barriers: escape rates across both two-band resonances, reported only
opened = {}
for m, half_width, points in ((1, 0.18, 25), (2, 0.08, 61)):
    scale = np.linspace(1 - half_width, 1 + half_width, points)
    ys = resonance[m][0] * scale
    rates = np.array([escape_rate(sl, y) for y in ys])
    i = np.argmax(rates)
    change = escape_rate(sl, ys[i], strength=6e-4) / rates[i] - 1
    pick = slice(None, None, (points - 1) // 6)
    opened[m] = (ys[i], rates[i], scale[pick], rates[pick], change)
valley_rate = escape_rate(sl, valley)

# thick barriers: the largest rate within 8 % of the two-band field must be
# over twice the rates at the window ends and at m=1.5
thick = superlattice(barrier=THICK, size=300)
thick_gap = thick["gap"][0]
thick_y, thick_split = lowest(
    lambda s: cycle_splitting(thick["gap"], thick["dip"], s),
    0.95 * thick_gap, 1.15 * thick_gap)
ys = thick_y * np.linspace(0.92, 1.08, 81)
thick_rates = np.array([escape_rate(thick, y, kept=110) for y in ys])
i = np.argmax(thick_rates)
thick_peak, thick_top = ys[i], thick_rates[i]
thick_change = escape_rate(thick, thick_peak, 6e-4, 110) / thick_top - 1
thick_valley = escape_rate(thick, thick_gap / 1.5, kept=110)
assert thick_top > 2 * max(thick_rates[0], thick_rates[-1])
assert thick_top > 2 * thick_valley

contrast = {}
for tau in (0.3, 0.03):
    g = HBAR_PS / tau
    side = np.sqrt(dephased_rate(gap, dip, Delta / 1.5, g)
                   * dephased_rate(gap, dip, Delta / 2.5, g))
    contrast[tau] = dephased_rate(gap, dip, resonance[2][0], g) / side
assert contrast[0.03] < contrast[0.3]

# ---------- output ----------
print("MODEL LATTICE (unit: mean gap; dipoles in periods)")
print(f"B = {B:.2f}, weak dipoles x0 = 0.02, x1 = -0.002")
for m, y, half, bes, cells_apart in model_rows:
    print(f"m={m}: Fd={y:.6f} half split={half:.6f} "
          f"Bessel={bes:.6f} cells apart={cells_apart:.3f}")
for m, (lo, mid, hi) in loss_rows:
    print(f"upper-band loss {LOSS}, m={m}: escape rate {mid:.3e}, "
          f"15 % below {lo:.3e}, above {hi:.3e}")
print(f"J_20(10): direct {direct:.4e}, envelope {envelope:.4e}")
print("SUPERLATTICE")
print(f"well {WELL} nm, barrier {BARRIER} nm, height {HEIGHT*1e3:.0f} meV, "
      f"mass {MASS}")
print(f"mean gap Delta = {Delta*1e3:.2f} meV")
for name, hop in (("lower", sl["ha"]), ("upper", sl["hb"])):
    width = abs(even_series(hop, 0.0) - even_series(hop, np.pi))
    print(f"{name} band: centre {hop[0]*1e3:.2f} meV, "
          f"width {width*1e3:.2f} meV")
to_third = np.mean(E[2 * cells:3 * cells]) - np.mean(E[:cells])
print(f"first to third band, centres in this short chain: {to_third*1e3:.1f} meV; "
      f"aligned 2 cells apart at {to_third/2/d*TO_MVCM:.4f} MV/cm")
print(f"dipole same cell {dip[0]*d:.3f} nm, next cell {dip[1]*d:.3f} nm")
print(f"Delta shift, basis 260 to 200: {basis_shift*1e3:.4f} meV")
print(f"Delta shift, 11 to 15 cells: {length_shift*1e3:.4f} meV")
for m in (1, 2):
    y, split = resonance[m]
    first = abs(ladder_coupling(m, gap, dip, y))
    near = abs(ladder_coupling(m, gap[:2], dip[:2], Delta / m))
    print(f"m={m}: unshifted field {Delta/m/d*TO_MVCM:.5f} MV/cm")
    print(f"m={m}: two-band resonance field {y/d*TO_MVCM:.5f} MV/cm")
    print(f"m={m}: Fd = {y*1e3:.2f} meV, Bloch period "
          f"{2*np.pi*HBAR_PS/y:.4f} ps")
    print(f"m={m}: half splitting {split*500:.4f} meV, "
          f"first order {first*1e3:.4f} meV")
    print(f"m={m}: Bessel form, nearest cells only {near*1e3:.4f} meV")
    print(f"m={m}: half beat period {np.pi*HBAR_PS/split:.3f} ps")
print(f"off-resonance field (m=1.5): {valley/d*TO_MVCM:.5f} MV/cm")
print(f"m=2 transfer: one cycle {on_one:.5f}, largest {on_max:.4f}")
print(f"off resonance: one cycle {off_one:.5f}, largest {off_max:.4f}")
print("MANY BANDS, 3 nm BARRIERS (field / two-band field : rate in 1/ps)")
for m in (1, 2):
    y, top, scale, rates, change = opened[m]
    print(f"m={m}: " + ", ".join(f"{s:.3f}: {r:.3g}"
                                 for s, r in zip(scale, rates)))
    print(f"m={m}: largest in window {top:.4g} /ps at "
          f"{y/d*TO_MVCM:.5f} MV/cm; absorber x2: {100*change:.2f} %")
print(f"rate off resonance (m=1.5): {valley_rate:.4g} /ps")
print(f"MANY BANDS, {THICK} nm BARRIERS, m=1")
print(f"two-band field {thick_y/thick['d']*TO_MVCM:.5f} MV/cm, "
      f"half splitting {thick_split*500:.4f} meV")
print(f"peak field {thick_peak/thick['d']*TO_MVCM:.5f} MV/cm, "
      f"rate {thick_top:.4g} /ps; absorber x2: {100*thick_change:.2f} %")
print(f"rate 8 % below {thick_rates[0]:.3g}, above {thick_rates[-1]:.3g}, "
      f"at m=1.5 {thick_valley:.3g} /ps")
print("NEGLECTED EFFECTS (3 nm barriers)")
print(f"Delta shift, well +0.28 nm, barrier -0.28 nm: "
      f"{layer_shift*1e3:.2f} meV")
print(f"Delta shift, mass +10 %: {mass_shift*1e3:.2f} meV")
for tau in (0.3, 0.03):
    print(f"dephasing time {tau} ps: width {HBAR_PS/tau*1e3:.2f} meV, "
          f"m=2 contrast {contrast[tau]:.3f}")
for T in (77, 300):
    kT = sc.k * T / sc.e
    print(f"{T} K: kT = {kT*1e3:.2f} meV, "
          f"exp(-Delta/kT) = {np.exp(-Delta/kT):.2e}")
force = resonance[1][0] / d
EG, REDUCED = 1.5, 0.06
zener = (np.pi * EG**1.5
         / (4 * np.sqrt(kinetic_factor(REDUCED)) * force))
print(f"lower bound on valence tunnelling exponent at m=1: {zener:.0f} "
      f"(gap {EG} eV, reduced mass {REDUCED})")
print("no test failed")
```

Output:

```
MODEL LATTICE (unit: mean gap; dipoles in periods)
B = 0.50, weak dipoles x0 = 0.02, x1 = -0.002
m=1: Fd=1.000647 half split=0.006784 Bessel=0.006784 cells apart=0.997
m=2: Fd=0.500125 half split=0.001608 Bessel=0.001609 cells apart=1.998
m=3: Fd=0.333373 half split=0.000569 Bessel=0.000569 cells apart=2.998
upper-band loss 0.1, m=1: escape rate 1.912e-03, 15 % below 1.875e-04, above 2.524e-04
upper-band loss 0.1, m=2: escape rate 1.211e-04, 15 % below 2.362e-05, above 3.529e-05
J_20(10): direct 1.1513e-05, envelope 1.1611e-05
SUPERLATTICE
well 10.0 nm, barrier 3.0 nm, height 300 meV, mass 0.067
mean gap Delta = 99.11 meV
lower band: centre 34.01 meV, width 7.05 meV
upper band: centre 133.12 meV, width 31.78 meV
first to third band, centres in this short chain: 258.7 meV; aligned 2 cells apart at 0.0995 MV/cm
dipole same cell 2.378 nm, next cell -0.436 nm
Delta shift, basis 260 to 200: 0.0120 meV
Delta shift, 11 to 15 cells: 0.0002 meV
m=1: unshifted field 0.07624 MV/cm
m=1: two-band resonance field 0.08127 MV/cm
m=1: Fd = 105.65 meV, Bloch period 0.0391 ps
m=1: half splitting 5.0223 meV, first order 5.2372 meV
m=1: Bessel form, nearest cells only 5.0573 meV
m=1: half beat period 0.206 ps
m=2: unshifted field 0.03812 MV/cm
m=2: two-band resonance field 0.03890 MV/cm
m=2: Fd = 50.58 meV, Bloch period 0.0818 ps
m=2: half splitting 0.5954 meV, first order 0.6417 meV
m=2: Bessel form, nearest cells only 0.4873 meV
m=2: half beat period 1.737 ps
off-resonance field (m=1.5): 0.05083 MV/cm
m=2 transfer: one cycle 0.00533, largest 0.9766
off resonance: one cycle 0.09272, largest 0.0955
MANY BANDS, 3 nm BARRIERS (field / two-band field : rate in 1/ps)
m=1: 0.820: 0.329, 0.880: 0.0855, 0.940: 0.158, 1.000: 0.2, 1.060: 0.223, 1.120: 0.369, 1.180: 0.724
m=1: largest in window 0.7239 /ps at 0.09590 MV/cm; absorber x2: 11.31 %
m=2: 0.920: 0.00146, 0.947: 0.00415, 0.973: 0.0291, 1.000: 0.0479, 1.027: 0.00785, 1.053: 0.00359, 1.080: 0.00241
m=2: largest in window 0.1338 /ps at 0.03849 MV/cm; absorber x2: 38.93 %
rate off resonance (m=1.5): 0.002941 /ps
MANY BANDS, 6.0 nm BARRIERS, m=1
two-band field 0.06443 MV/cm, half splitting 0.7753 meV
peak field 0.06301 MV/cm, rate 0.005067 /ps; absorber x2: -4.15 %
rate 8 % below 4.55e-05, above 0.00112, at m=1.5 1.8e-07 /ps
NEGLECTED EFFECTS (3 nm barriers)
Delta shift, well +0.28 nm, barrier -0.28 nm: -3.83 meV
Delta shift, mass +10 %: -6.87 meV
dephasing time 0.3 ps: width 2.19 meV, m=2 contrast 9.410
dephasing time 0.03 ps: width 21.94 meV, m=2 contrast 0.982
77 K: kT = 6.64 meV, exp(-Delta/kT) = 3.26e-07
300 K: kT = 25.85 meV, exp(-Delta/kT) = 2.16e-02
lower bound on valence tunnelling exponent at m=1: 223 (gap 1.5 eV, reduced mass 0.06)
no test failed
```
